# Why a self-interaction-free local hybrid can lack the −1/r potential tail: a program that tests the result

```python
# Local hybrid exchange per spin: E_x = int [a e_ex + (1-a) e_LDA], a = z^m, z = tauW/tau.
# u_i is defined by phi_i u_i = (1/2) dE_x/dphi_i; <a>_i = int a phi_i^2. Atomic units.
# Under test: one electron -> E_x = -J/2; off the HOMO nodal plane r u_H -> -gamma,
# gamma = (1+<a>_H)/2; on the plane z -> 0 and r u_s -> (delta_m1 - <a>_s)/2 (m>=1), -1 (m=0).
# Part A: same-spin Slater 1s (alpha) and 2p_z (beta). Part B: S atom, GKS, + LYP.
import numpy as np
from scipy.special import gammainc, gammaincc, gamma, eval_legendre
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
EV = physical_constants['Hartree energy in eV'][0]
CX = (6/np.pi)**(1/3)
dot = lambda u, v: (u*v).sum(0)
mv = lambda H, v: np.einsum('ijg,jg->ig', H, v)
outer = lambda u, v: u[:, None]*v[None, :]
def mix(z, m):
    return z**m, m*z**max(m-1, 0), m*(m-1)*z**max(m-2, 0)
def half_mu(k):  # nodes on (0,1) crowded at the nodal plane, weights sum to 1
    x, w = np.polynomial.legendre.leggauss(k); u = (x+1)/2
    return u*u, u*w

# ---------------- Part A ----------------
def model(r, mu, par, m, strong=True):
    cs, cp, al, be = par
    st = np.sqrt(1-mu*mu); o = 0*r
    rh = np.array([st, o, mu]); th = np.array([mu, o, -st]); ez = np.array([o, o, o+1])
    Ns, Np = cs*np.sqrt(al**3/np.pi), cp*np.sqrt(be**5/np.pi)
    s, f = Ns*np.exp(-al*r), Np*np.exp(-be*r)
    p = r*mu*f; gs = -al*s*rh; gf = -be*f*rh; gp = f*ez + r*mu*gf
    def pot(c, k, ze, l):  # Coulomb potential of c r^k exp(-ze r) P_l and its gradient
        q1, q2 = k+l+3, k+2-l
        lo = gamma(q1)/ze**q1*gammainc(q1, ze*r); hi = gamma(q2)/ze**q2*gammaincc(q2, ze*r)
        pre = 4*np.pi*c/(2*l+1)
        R = pre*(lo/r**(l+1) + hi*r**l); dR = pre*(-(l+1)*lo/r**(l+2) + l*hi*r**(l-1.))
        P, dP = [(o+1, o), (mu, o+1), (1.5*mu*mu-.5, 3*mu)][l]
        return R*P, dR*P*rh - R/r*st*dP*th
    Vss, gss = pot(Ns*Ns, 0, 2*al, 0); Vsp, gsp = pot(Ns*Np, 1, al+be, 1)
    V0, g0 = pot(Np*Np/3, 2, 2*be, 0); V2, g2 = pot(2*Np*Np/3, 2, 2*be, 2)
    Vpp, gpp = V0+V2, g0+g2
    n = s*s+p*p; gn = 2*(s*gs+p*gp); tau = (dot(gs, gs)+dot(gp, gp))/2
    z = dot(gn, gn)/(8*n*tau); a, a1, a2 = mix(z, m)
    eex = -.5*(s*s*Vss+2*s*p*Vsp+p*p*Vpp); elda = -.75*CX*n**(4/3); vlda = -CX*n**(1/3)
    out = dict(s=s, p=p, f=f, n=n, z=z, a=a, e=a*eex+(1-a)*elda, Vpp=Vpp)
    if not strong: return out
    rr = outer(rh, rh); tr = np.eye(3)[:, :, None]-rr
    Hs = al*al*s*rr - al*s/r*tr
    Hp = outer(ez, gf)+outer(gf, ez)+r*mu*(be*be*f*rr - be*f/r*tr)
    Hn = 2*(outer(gs, gs)+s*Hs+outer(gp, gp)+p*Hp); gt = mv(Hs, gs)+mv(Hp, gp)
    lap = lambda H: H[0, 0]+H[1, 1]+H[2, 2]
    dl = gn/n+gt/tau; gz = mv(Hn, gn)/(4*n*tau) - z*dl
    w = eex-elda
    gw = -(s*gs*Vss+(gs*p+s*gp)*Vsp+p*gp*Vpp) - .5*(s*s*gss+2*s*p*gsp+p*p*gpp) - vlda*gn
    W = w*a1; gW = a1*gw+w*a2*gz
    v = (1-a)*vlda - W*z/n - (dot(gW, gn)+W*lap(Hn)-W*dot(gn, dl))/(4*n*tau)
    g = -W*z/tau; gg = -(gW*z+W*gz)/tau + W*z*gt/tau**2
    out['us'] = s*v - .5*(dot(gg, gs)+g*lap(Hs)) - .5*a*(s*Vss+p*Vsp)
    out['up'] = p*v - .5*(dot(gg, gp)+g*lap(Hp)) - .5*a*(s*Vsp+p*Vpp)
    return out
nr, L = 420, 24
t = np.linspace(np.log(2e-4), np.log(60.), nr); h = t[1]-t[0]; rg = np.exp(t)
mu1, w1 = half_mu(36); mug = np.r_[mu1, -mu1]; wmu = np.r_[w1, w1]
R, MU = [x.ravel() for x in np.meshgrid(rg, mug, indexing='ij')]
wt = np.outer(2*np.pi*h*rg**3, wmu).ravel()
PL = np.array([eval_legendre(l, mug) for l in range(L+1)])
def kern(rt, l):
    return np.exp(-l*abs(np.log(rt)[:, None]-t))/np.maximum(rt[:, None], rg)*h*rg**3
KG = [kern(rg, l) for l in range(L+1)]
for l in range(L+1): KG[l][np.diag_indices(nr)] *= 1-h*(2*l+1)/12  # Euler-Maclaurin kink term
def coul(rho, tg):  # multipole Poisson solver, on the grid or at targets (r, mu)
    c = 2*np.pi*(rho.reshape(nr, -1)*wmu) @ PL.T
    if tg is None: return sum(np.outer(KG[l] @ c[:, l], PL[l]) for l in range(L+1)).ravel()
    return sum((kern(tg[0], l) @ c[:, l])*eval_legendre(l, tg[1]) for l in range(L+1))
def full_u(G, par, m, tg=None):  # phi_s u_s and phi_p u_p including the a(r') half
    T = G if tg is None else model(tg[0], tg[1], par, m)
    A = [coul(G['a']*G[i]*G[j], tg) for i, j in ('ss', 'sp', 'pp')]
    return T, T['us']-.5*(T['s']*A[0]+T['p']*A[1]), T['up']-.5*(T['s']*A[1]+T['p']*A[2])
par = np.array([1., 1., 1., .5]); al, be = par[2:]
print(f"A: alpha={al} beta={be} 1/bohr")
one = np.array([0., 1., al, be]); G = model(R, MU, one, 1); _, _, up = full_u(G, one, 1)
J = 501/2560*2*be
assert abs(wt @ G['e']+J/2) < 1e-7 and np.sqrt(wt @ (up+G['p']*G['Vpp'])**2) < 1e-4
print(f"one 2p electron: E_x={wt @ G['e']:.6f} Ha, J={J:.6f} Ha")
for r0 in (4., 8., 12., 20.):
    T = model(np.array([r0, r0]), np.array([1., 0.]), par, 1, False)
    sp, fp = T['s'][1], T['f'][1]; ell = sp/fp
    assert abs(T['z'][1]/(al**2*sp**2/(al**2*sp**2+fp**2))-1) < 1e-10
    print(f"r={r0:g} bohr: z axis={T['z'][0]:.6f} z plane={T['z'][1]:.3e} width l={ell:.3e} bohr")
zl = model(np.array([r0]), np.array([ell/r0]), par, 1, False)['z'][0]
assert abs(zl-.5) < 1e-5 and T['z'][1] < 1e-6 and T['z'][0] > 1-1e-6
print(f"z at height l above plane, r=20 bohr: {zl:.6f}")
x = np.array([6., 6., 7.])*20/11; rn = np.linalg.norm(x)
Jm = np.eye(3)-be*np.outer(x, x)/rn  # gradients of x_k exp(-beta r), common factor removed
zsh = np.sum((x @ Jm)**2)/(x @ x)/np.sum(Jm**2)
assert abs(zsh-(1-be*rn)**2/((1-be*rn)**2+2)) < 1e-12
print(f"filled p shell r={rn:.0f} bohr: z={zsh:.5f}")
for m in (0, 1, 4):
    G = model(R, MU, par, m); _, us, up = full_u(G, par, m); s, p, n = G['s'], G['p'], G['n']
    etas = [(s, us), (p, up), (s*(1.5/al-R), us), (p*(2.5/be-R), up)]
    for k, (eta, u) in enumerate(etas):
        d = np.zeros(4); d[k] = 1e-3
        fd = (wt @ model(R, MU, par+d, m, False)['e'] - wt @ model(R, MU, par-d, m, False)['e'])/2e-3
        assert abs(fd-2*wt @ (eta*u)) < 1e-4, (m, k, fd, 2*wt @ (eta*u))
    a_s, a_p = wt @ (G['a']*s*s), wt @ (G['a']*p*p); gam = (1+a_p)/2
    Cs = (wt @ (s*s*(s*us+p*up)/n) - wt @ (s*us))/(1-wt @ (s**4/n))
    rt = np.array([30., 40.]*3); mt = np.array([1, 1, .6, .6, 0, 0])
    T, ts, tp = full_u(G, par, m, (rt, mt))
    ru = np.r_[rt[:4]*tp[:4]/T['p'][:4], rt[4:]*ts[4:]/T['s'][4:]]
    lim = (1600*ru[1::2]-900*ru[0::2])/700  # removes the quadrupole 1/r^2 term
    pl = -1. if m == 0 else ((m == 1)-a_s)/2
    assert abs(lim[0]+gam) < 2e-4 and abs(lim[1]+gam) < 2e-4 and abs(lim[2]-pl) < 2e-4
    kli = (T['s']*ts+T['p']*tp+Cs*T['s']**2)/T['n']
    print(f"m={m}: E_x={wt @ G['e']:.5f} Ha <a>_s={a_s:.5f} <a>_p={a_p:.5f} gamma={gam:.5f}")
    print(f"  lim r*u_p axis={lim[0]:.5f} cos=0.6: {lim[1]:.5f}; lim r*u_s plane={lim[2]:.5f} (formula {pl:.5f}) Ha bohr")
    print(f"  C_s={Cs:.5f} Ha; v_KLI(r=30) axis={kli[0]:.5f} plane={kli[4]:.5f} Ha")
    if m:
        dfc = wt*p*p*(1-G['a']); frac = dfc[R > 6].sum()/dfc.sum()
        assert gam < .99 and (m > 1 or frac < .1)
        print(f"  share of 1-<a>_p from r>6 bohr={frac:.4f}; share of p norm there={(wt*p*p)[R > 6].sum():.4f}")

# ---------------- Part B ----------------
mol = gto.M(atom='S 0 0 0', basis='aug-cc-pvtz', spin=2, verbose=0)
S = mol.intor('int1e_ovlp'); hc = mol.intor('int1e_kin')+mol.intor('int1e_nuc')
eri = mol.intor('int2e', aosym='s8')
tb = np.linspace(np.log(1e-4), np.log(20.), 100); rb = np.exp(tb); mb, wb = half_mu(16)
RB, MB = [x.ravel() for x in np.meshgrid(rb, mb, indexing='ij')]
w = np.outer(4*np.pi*(tb[1]-tb[0])*rb**3, wb).ravel()
xyz = np.ascontiguousarray(np.array([RB*np.sqrt(1-MB**2), 0*RB, RB*MB]).T)
ao = dft.numint.eval_ao(mol, xyz, deriv=1)
A = np.ascontiguousarray(mol.intor('int1e_grids', grids=xyz))
gen = np.linalg.solve(S, mol.intor('int1e_cg_irxp')[2])
rots = [expm(2*np.pi*k/8*gen) for k in range(8)]
q = dft.numint.eval_ao(mol, np.array([[.13, .21, .34], [.13, .21, -.34]])); sg = np.sign(q[0]*q[1])
def sym(F):
    F = (F+F*np.outer(sg, sg))/2
    return sum(U.T @ F @ U for U in rots)/8
def dens(ao, D):
    B = ao[0] @ D; n = (B*ao[0]).sum(1); gn = 2*(B*ao[1:4]).sum(2)
    return B, n, gn, .5*sum(((ao[k] @ D)*ao[k]).sum(1) for k in (1, 2, 3))
def gga_mat(vr, vg):
    M = ao[0].T @ (.5*(w*vr)[:, None]*ao[0] + sum((w*vg[k])[:, None]*ao[k+1] for k in range(3)))
    return M+M.T
def exch(D, m):
    B, n, gn, tau = dens(ao, D); Gx = np.matmul(A, B[:, :, None])[:, :, 0]
    ok = n > 1e-11; n = np.where(ok, n, 1.); tau = np.where(ok, tau, 1.)
    z = np.where(ok, dot(gn, gn)/(8*n*tau), 1.); a, a1, _ = mix(z, m)
    eex = -.5*(B*Gx).sum(1); elda = -.75*CX*n**(4/3); W = np.where(ok, (eex-elda)*a1, 0.)
    X = ao[0].T @ ((w*a)[:, None]*Gx)
    F = -.5*(X+X.T) + gga_mat(-(1-a)*CX*n**(1/3)-W*z/n, W*gn/(4*n*tau))
    F += sum(.5*ao[k].T @ ((-w*W*z/tau)[:, None]*ao[k]) for k in (1, 2, 3))
    return w @ (a*eex+(1-a)*elda), F, a
def lyp(D):
    rho = [np.vstack(dens(ao, d)[1:3]) for d in D]; nt = rho[0][0]+rho[1][0]; ok = nt > 1e-10
    exc, vxc = dft.libxc.eval_xc(',LYP', (rho[0], rho[1]), spin=1, deriv=1)[:2]
    vr, vs = np.where(ok, vxc[0].T, 0), np.where(ok, vxc[1].T, 0); ga, gb = rho[0][1:], rho[1][1:]
    return w @ np.where(ok, exc*nt, 0), [gga_mat(vr[0], 2*vs[0]*ga+vs[1]*gb), gga_mat(vr[1], 2*vs[2]*gb+vs[1]*ga)]
def fock(C, m):
    D = [c @ c.T for c in C]; Dt = D[0]+D[1]
    vj = scf.hf.dot_eri_dm(eri, Dt, hermi=1, with_k=False)[0]
    Ec, Fc = lyp(D); X = [exch(d, m) for d in D]
    E = np.sum(Dt*(hc+vj/2))+Ec+X[0][0]+X[1][0]
    return E, np.array([hc+vj+sym(X[k][1]+Fc[k]) for k in (0, 1)]), D, X[1][2]
Xo = np.linalg.cholesky(np.linalg.inv(S))
def solve(C, m):
    Fs, es = [], []
    for it in range(100):
        E, F, D, ab = fock(C, m)
        err = np.array([Xo.T @ (F[k] @ D[k] @ S-S @ D[k] @ F[k]) @ Xo for k in (0, 1)]).ravel()
        done = abs(err).max() < 2e-6
        if not done:
            Fs, es = (Fs+[F])[-8:], (es+[err])[-8:]; k = len(Fs)
            M = np.ones((k+1, k+1)); M[k, k] = 0; Bm = np.array(es) @ np.array(es).T
            M[:k, :k] = Bm/Bm.diagonal().max()
            c = np.linalg.lstsq(M, np.eye(k+1)[k], rcond=1e-14)[0][:k]
            F = np.tensordot(c, np.array(Fs), 1)
        new = []
        for k in (0, 1):  # maximum-overlap occupation
            e, V = eigh(F[k], S)
            occ = np.sort(np.argsort(-((C[k].T @ S @ V)**2).sum(0))[:C[k].shape[1]])
            new.append(V[:, occ])
        C = new
        if done: return E, C, e[occ[-1]], ab, np.delete(V, occ, 1)
    raise AssertionError('SCF not converged')
D0 = np.asarray(scf.hf.init_guess_by_minao(mol)); vj, vk = scf.hf.dot_eri_dm(eri, D0, hermi=1)
V0 = eigh(hc+vj-vk/2-1e-3*mol.intor('int1e_rr')[8], S)[1]  # z^2 term selects 3p_z
CN, CP = [V0[:, :9], V0[:, :7]], [V0[:, :9], V0[:, :6]]
print(f"B: S 3P / S+ 4S, aug-cc-pVTZ ({mol.nao} AO), GKS, a=z^m + Slater + LYP")
eps = {}; gap = {}
for m in (0, 1, 4):
    EN, CN, eH, ab, Vir = solve(CN, m); EP, CP, e3s, abp, _ = solve(CP, m)
    cH = CN[1][:, -1]; assert abs(cH*(1+sg)).max() < 1e-6  # odd under the plane reflection
    def shifted(vec):
        Cb = CN[1].copy(); Cb[:, -1] = vec
        return [CN[0], Cb]
    jan = (fock(shifted(cH*np.sqrt(1.001)), m)[0]-fock(shifted(cH*np.sqrt(.999)), m)[0])/.002
    assert abs(jan-eH) < 1e-5
    if m == 0:
        Db = CN[1] @ CN[1].T; vk = scf.hf.dot_eri_dm(eri, Db, hermi=1)[1]; Ex, Fx, _ = exch(Db, 0)
        assert abs(sym(Fx)+vk).max() < 1e-5 and abs(Ex+.5*np.sum(Db*vk)) < 1e-5
        for mm in (1, 4):
            gr = cH @ fock(CN, mm)[1][1] @ Vir; iv = np.argmax(abs(gr))
            fd = (fock(shifted(cH+1e-3*Vir[:, iv]), mm)[0]-fock(shifted(cH-1e-3*Vir[:, iv]), mm)[0])/2e-3
            assert abs(gr[iv]) > 1e-4 and abs(fd-2*gr[iv]) < 2e-5
    else:
        DH = np.outer(cH, cH); JH = np.sum(DH*scf.hf.dot_eri_dm(eri, DH, hermi=1)[0])
        sie = exch(DH, m)[0]+lyp([DH, 0*DH])[0]+JH/2
        assert abs(sie) < 1e-5
        print(f"m={m}: 3p_z alone: J/2={JH/2:.5f} Ha, E_xc+J/2={sie:.1e} Ha")
    nH = w*(ao[0] @ cH)**2; aH = nH @ ab; a3s = (w*(ao[0] @ CP[1][:, -1])**2) @ abp
    eps[m] = eH; gap[m] = eH+EP-EN
    print(f"m={m}: E(S)={EN:.5f} E(S+)={EP:.5f} Ha; <a>_H={aH:.4f} gamma={(1+aH)/2:.4f}")
    print(f"  eps_H={eH:.5f} Ha={eH*EV:.2f} eV (dE/df={jan:.5f} Ha); IP(dSCF)={EP-EN:.5f} Ha={(EP-EN)*EV:.2f} eV")
    print(f"  eps_H+IP={gap[m]*EV:.2f} eV; S+ beta 3s: <a>={a3s:.4f} gamma={(1+a3s)/2:.4f}")
    if m:
        assert aH < .98 and a3s < .99
        dfc = nH*(1-ab)
        print(f"  grid cells centred at r>4 bohr: share of 1-<a>_H={dfc[RB > 4].sum()/dfc.sum():.4f}, of HOMO norm={nH[RB > 4].sum():.4f}")
    if m == 1:
        rs = np.array([2., 4., 6., 8.]); pts = np.zeros((8, 3)); pts[:4, 2] = rs; pts[4:, 0] = rs
        ap = dft.numint.eval_ao(mol, pts, deriv=1); zz = []
        for c in CN:
            _, n, gn, tau = dens(ap, c @ c.T); zz.append(dot(gn, gn)/(8*n*tau))
        assert zz[1][3] > .95 and zz[1][7] < .5 and zz[1][7] < zz[1][5]
        for k in range(4):
            print(f"  r={rs[k]:g} bohr: z_beta axis={zz[1][k]:.4f} plane={zz[1][k+4]:.4f}; z_alpha axis={zz[0][k]:.4f}")
assert eps[0] < eps[1] < eps[4] and gap[4]*EV > .3
print("success")
```

It prints:

```
A: alpha=1.0 beta=0.5 1/bohr
one 2p electron: E_x=-0.097852 Ha, J=0.195703 Ha
r=4 bohr: z axis=0.799488 z plane=3.695e-01 width l=7.656e-01 bohr
r=8 bohr: z axis=0.999535 z plane=1.062e-02 width l=1.036e-01 bohr
r=12 bohr: z axis=0.999997 z plane=1.966e-04 width l=1.402e-02 bohr
r=20 bohr: z axis=1.000000 z plane=6.596e-08 width l=2.568e-04 bohr
z at height l above plane, r=20 bohr: 0.500000
filled p shell r=20 bohr: z=0.97590
m=0: E_x=-0.42742 Ha <a>_s=1.00000 <a>_p=1.00000 gamma=1.00000
  lim r*u_p axis=-1.00000 cos=0.6: -1.00000; lim r*u_s plane=-1.00000 (formula -1.00000) Ha bohr
  C_s=0.16589 Ha; v_KLI(r=30) axis=-0.03378 plane=0.13255 Ha
m=1: E_x=-0.41778 Ha <a>_s=0.80854 <a>_p=0.83221 gamma=0.91611
  lim r*u_p axis=-0.91611 cos=0.6: -0.91611; lim r*u_s plane=0.09573 (formula 0.09573) Ha bohr
  C_s=0.15346 Ha; v_KLI(r=30) axis=-0.03097 plane=0.15666 Ha
  share of 1-<a>_p from r>6 bohr=0.0072; share of p norm there=0.2850
m=4: E_x=-0.40227 Ha <a>_s=0.48683 <a>_p=0.59394 gamma=0.79697
  lim r*u_p axis=-0.79697 cos=0.6: -0.79697; lim r*u_s plane=-0.24341 (formula -0.24341) Ha bohr
  C_s=0.11581 Ha; v_KLI(r=30) axis=-0.02698 plane=0.10769 Ha
  share of 1-<a>_p from r>6 bohr=0.0115; share of p norm there=0.2850
B: S 3P / S+ 4S, aug-cc-pVTZ (50 AO), GKS, a=z^m + Slater + LYP
m=0: E(S)=-398.13823 E(S+)=-397.75822 Ha; <a>_H=1.0000 gamma=1.0000
  eps_H=-0.41075 Ha=-11.18 eV (dE/df=-0.41075 Ha); IP(dSCF)=0.38001 Ha=10.34 eV
  eps_H+IP=-0.84 eV; S+ beta 3s: <a>=1.0000 gamma=1.0000
m=1: 3p_z alone: J/2=0.23106 Ha, E_xc+J/2=-2.4e-13 Ha
m=1: E(S)=-397.42323 E(S+)=-397.04804 Ha; <a>_H=0.7687 gamma=0.8843
  eps_H=-0.35858 Ha=-9.76 eV (dE/df=-0.35858 Ha); IP(dSCF)=0.37519 Ha=10.21 eV
  eps_H+IP=0.45 eV; S+ beta 3s: <a>=0.7373 gamma=0.8687
  grid cells centred at r>4 bohr: share of 1-<a>_H=0.0059, of HOMO norm=0.0620
  r=2 bohr: z_beta axis=0.9766 plane=0.5898; z_alpha axis=0.6712
  r=4 bohr: z_beta axis=0.9904 plane=0.6274; z_alpha axis=0.8871
  r=6 bohr: z_beta axis=0.9979 plane=0.4713; z_alpha axis=0.9584
  r=8 bohr: z_beta axis=0.9954 plane=0.1969; z_alpha axis=0.9804
m=4: 3p_z alone: J/2=0.23308 Ha, E_xc+J/2=-2.5e-13 Ha
m=4: E(S)=-396.57656 E(S+)=-396.20681 Ha; <a>_H=0.5689 gamma=0.7845
  eps_H=-0.31801 Ha=-8.65 eV (dE/df=-0.31801 Ha); IP(dSCF)=0.36975 Ha=10.06 eV
  eps_H+IP=1.41 eV; S+ beta 3s: <a>=0.5197 gamma=0.7598
  grid cells centred at r>4 bohr: share of 1-<a>_H=0.0084, of HOMO norm=0.0599
success
```
